# Two-focus exposure of isolated vias: how far apart should the focal planes be?

## Question

I expose isolated vias at a wavelength of 248 nm with a numerical aperture of 0.6. I want to split the dose into two equal exposures, one focused at $+D$ and one at $-D$. Which $D$ makes the on-axis dose flattest around the middle plane? Is there a model with a handful of waves that I can solve by hand? And would the same trick flatten a dense grating?

## Answer

For a point-like via, take $D=$ 0.830 $\lambda/\mathrm{NA}^2$, which is 571 nm on each side of the middle plane. The on-axis dose there is 0.548 of what one full-dose exposure gives at its focus. A pupil with just two thin rings already shows the effect, and gives $D=\tfrac{\sqrt3}{2}\,\lambda/\mathrm{NA}^2$. A three-beam grating does not gain: its fundamental is rescaled, with the same relative dependence on focus.

### Premises and conventions

- Imaging is scalar, paraxial and free of aberrations, in a medium of index 1, with monochromatic light at normal incidence.
- The via is small enough to fill the pupil uniformly.
- The doses of the two exposures add, and their total equals that of the single exposure used for comparison.
- A single exposure has unit on-axis intensity in focus.

Let $\rho$ be the pupil radius divided by its edge value, and $t=\rho^2$. Equal steps in $t$ cover equal pupil areas. At defocus $z$, a wave from radius $\rho$ carries the phase factor $e^{-2iut}$, with

$$u=\frac{\pi\,\mathrm{NA}^2 z}{2\lambda},\qquad \delta=\frac{\pi\,\mathrm{NA}^2 D}{2\lambda}.$$

If one exposure has the even axial profile $I(u)$, two half-dose exposures give

$$\bar I(u)=\tfrac12\left[I(u-\delta)+I(u+\delta)\right],\qquad \bar I''(0)=I''(\delta).$$

I call the separation optimal at the smallest positive $\delta$ for which this curvature vanishes. The foci then sit at the first inflection points of the single-exposure profile.

### The smallest model: two rings

One thin ring has a single value of $t$, so $|e^{-2iut}|^2=1$ and its axial intensity does not depend on focus. Two rings are therefore the minimum.

Let each ring supply half of the in-focus amplitude, and place them at

$$t_\pm=\frac12\pm\frac1{2\sqrt3},$$

that is, at $\rho=$ 0.460 and $\rho=$ 0.888. This choice reproduces the mean $1/2$ and the variance $1/12$ of $t$ over the full pupil, and hence the full pupil's curvature at best focus. The amplitude is

$$\tfrac12\left(e^{-2iut_+}+e^{-2iut_-}\right)=e^{-iu}\cos\frac{u}{\sqrt3},$$

so that

$$I_2(u)=\cos^2\frac{u}{\sqrt3}=\frac12+\frac12\cos\frac{2u}{\sqrt3}.$$

Averaging over the two foci gives

$$\bar I_2(u)=\frac12+\frac12\cos\frac{2\delta}{\sqrt3}\,\cos\frac{2u}{\sqrt3}.$$

The focus-dependent term vanishes when $2\delta/\sqrt3=\pi/2$:

$$\delta_2=\frac{\sqrt3\,\pi}{4},\qquad D_2=\frac{\sqrt3}{2}\,\frac{\lambda}{\mathrm{NA}^2},\qquad \bar I_2=\frac12 .$$

For your tool settings, $D_2=$ 597 nm. In this model the curvature vanishes together with every higher derivative, so the axial dose is constant in $z$.

The spot itself survives. At distance $r$ from the axis, the averaged intensity is

$$\tfrac14\left[J_0^2(k_+r)+J_0^2(k_-r)\right],\qquad k_\pm=\frac{2\pi\,\mathrm{NA}\sqrt{t_\pm}}{\lambda}.$$

The interference between the rings has cancelled, but each ring alone still makes a spot centred on the axis.

### The full pupil

Now let $t$ run continuously from 0 to 1:

$$\int_0^1e^{-2iut}\,dt=e^{-iu}\frac{\sin u}{u},\qquad I(u)=\frac{\sin^2u}{u^2}.$$

Setting $I''(\delta)=0$ gives

$$\delta^2\cos2\delta-2\delta\sin2\delta+3\sin^2\delta=0 .$$

To see which root is the first, write the same profile as

$$I(u)=2\int_0^1(1-\tau)\cos(2u\tau)\,d\tau .$$

Its third derivative is $16\int_0^1(1-\tau)\tau^3\sin(2u\tau)\,d\tau$, which is positive for $0<u\le\pi/2$. The curvature therefore rises steadily from $-2/3$ at $u=0$. It is positive at $u=\pi/2$, so it crosses zero once in between, at $\delta=$ 1.303.

At this separation the fourth derivative is negative, so the middle plane is a maximum with a quartic top:

$$\bar I(u)=I(\delta)-q\,u^4+\dots,$$

with $q=$ 0.0120. If $\delta$ is made slightly larger, $I''(\delta)$ becomes positive and the middle plane turns into a local minimum between two peaks.

### What a third ring adds

The two-ring model has no quartic term. Three rings restore it. Use $t=\frac12$ with amplitude weight $\frac49$, and $t=\frac12\pm\frac12\sqrt{3/5}$ with weight $\frac5{18}$ each. These match the moments of $t$ through fifth order, and

$$I_3(u)=\left[\frac49+\frac59\cos\left(\sqrt{\tfrac35}\,u\right)\right]^2 .$$

With $C=\cos(\sqrt{3/5}\,\delta)$, the condition $I_3''(\delta)=0$ becomes $10C^2+4C-5=0$. The first inflection is at

$$C=\frac{3\sqrt6-2}{10},\qquad \delta_3=\sqrt{\tfrac53}\,\arccos C,$$

and the quartic coefficient is $q_3=C/45=$ 0.0119.

| Pupil | $\delta$ | $D\,\mathrm{NA}^2/\lambda$ | $D$ (nm) | Middle-plane dose |
|---|---:|---:|---:|---:|
| two rings | 1.360 | 0.8660 | 596.6 | 0.5000 |
| three rings | 1.299 | 0.8272 | 569.8 | 0.5499 |
| full pupil | 1.303 | 0.8296 | 571.5 | 0.5477 |

The two-ring formula overestimates the full-pupil separation by 4.4 %. All three pupils obey the same rule: put the foci at the inflection points of the axial profile.

### What you gain and what it costs

With one exposure, the full-pupil axial dose is down to 0.9 of its best-focus value at $z=\pm$ 245 nm. With two exposures at the optimal $D$, it is down to the same fraction of its middle-plane value at $z=\pm$ 687 nm. The cost is brightness: restoring the single-exposure peak dose in the middle plane requires 1.83 times the total dose.

### Why the grating does not gain

Let a grating of pitch $p$ send its orders $0$ and $\pm1$ through the pupil, with real amplitudes $c_0$, $c_1$ and $c_1$. The field is

$$E(x,z)=c_0+2c_1\cos\frac{2\pi x}{p}\,e^{-i\pi\lambda z/p^2}.$$

The coefficient of $\cos(2\pi x/p)$ in $|E|^2$ is $4c_0c_1\cos(\pi\lambda z/p^2)$. After the two half-dose exposures it becomes

$$4c_0c_1\cos\frac{\pi\lambda D}{p^2}\,\cos\frac{\pi\lambda z}{p^2}.$$

The separation enters as a constant factor. Divided by its middle-plane value, the fundamental follows the same cosine in $z$ for every $D$ at which that factor is not zero. For an assumed pitch of 600 nm, the via's optimal $D$ multiplies the fundamental by 0.328 and leaves its relative focus dependence unchanged.

The two-ring model shows the difference. Splitting the focus suppresses interference between waves with different $t$. The via can lose that interference, because each ring alone still forms a centred spot. The grating's fundamental consists entirely of interference between order 0 and orders $\pm1$, so suppressing it removes the fundamental itself.